# From Percent Missing Sulfur to Vacancy Density in Monolayer MoS2: test program

```python
"""Areal density of missing sulfur atoms in monolayer MoS2.

Result under test: n = 4 x / (sqrt(3) a^2), where
  a = hexagonal lattice constant (nm),
  x = empty fraction of all sulfur sites, both sulfur planes together,
  n = missing sulfur atoms per projected area of one layer.
The formula is compared with atom counts in an explicitly built crystal.
Spacing, clustering and count variation assume independent random removal.
"""
import numpy as np

NM2_PER_CM2 = 1.0e14
rng = np.random.default_rng(12345)

# Inputs
a = 0.316                 # nm
x = 0.01                  # fraction of sulfur sites that are empty
channel_side = 50.0       # nm
strain = 0.01             # biaxial, relative change of a
a_error = 0.001           # nm
expansion = 7.0e-6        # 1/K, rough linear expansion coefficient
heating = 100.0           # K

# Derived formulas
cell_area = np.sqrt(3.0) * a**2 / 2.0
site_density = 2.0 / cell_area
n = x * site_density
n_cm = n * NM2_PER_CM2
mean_spacing = 1.0 / (2.0 * np.sqrt(n))
double_density = x**2 / cell_area
near_fraction = 1.0 - (1.0 - x)**7


def build_crystal(lattice_constant, half_width=240):
    """Lateral positions of the Mo atoms and of all S atoms, in nm."""
    a1 = lattice_constant * np.array([1.0, 0.0])
    a2 = lattice_constant * np.array([0.5, np.sqrt(3.0) / 2.0])
    index = np.arange(-half_width, half_width + 1)
    i, j = np.meshgrid(index, index, indexing="ij")
    mo = i.reshape(-1, 1) * a1 + j.reshape(-1, 1) * a2
    s_plane = mo + (a1 + a2) / 3.0
    return mo, np.vstack([s_plane, s_plane])   # upper and lower S planes


def count_in_disc(points, radius):
    centre = np.array([0.071, 0.043])          # a point of no symmetry
    return int(np.sum(np.sum((points - centre)**2, axis=1) < radius**2))


# Count atoms in a large disc
radius = 60.0
disc_area = np.pi * radius**2
mo, sulfur = build_crystal(a)
mo_count = count_in_disc(mo, radius)
s_count = count_in_disc(sulfur, radius)
counted_n_cm = x * s_count / disc_area * NM2_PER_CM2
assert abs(mo_count / disc_area * cell_area - 1.0) < 2e-3
assert abs(s_count / disc_area / site_density - 1.0) < 2e-3
assert abs(counted_n_cm - 2.3e13) < 0.05e13

# Repeat the count in a stretched crystal
_, stretched = build_crystal(a * (1.0 + strain))
counted_ratio = count_in_disc(stretched, radius) / s_count
strain_change = (1.0 + strain)**-2 - 1.0
assert abs(counted_ratio - 1.0 - strain_change) < 2e-3

# Remove sulfur at random in a tilted square channel, many times
angle = 0.3
rotation = np.array([[np.cos(angle), -np.sin(angle)],
                     [np.sin(angle), np.cos(angle)]])
turned = sulfur @ rotation.T + np.array([0.037, 0.059])
channel_sites = int(np.sum(np.all(np.abs(turned) < channel_side / 2, axis=1)))
samples = np.array([np.count_nonzero(rng.random(channel_sites) < x)
                    for _ in range(400)])
expected_count = n * channel_side**2
expected_sd = np.sqrt(expected_count * (1.0 - x))
# 400 samples: about 0.2 % error in the mean, 3.5 % in the deviation
assert abs(samples.mean() / expected_count - 1.0) < 0.01
assert abs(samples.std(ddof=1) / expected_sd - 1.0) < 0.15

# Mean lateral distance to the nearest other vacancy, from lattice sites
mo_distance = np.sqrt(np.sum(mo**2, axis=1))   # same lattice as one S plane
one_plane = mo_distance[mo_distance < 8.0]
other_sites = np.sort(np.concatenate([one_plane[one_plane > 1e-9], one_plane]))
order = np.arange(len(other_sites))
first_empty = x * (1.0 - x)**order
assert abs(first_empty.sum() - 1.0) < 1e-10
lattice_spacing = np.sum(first_empty * other_sites)
assert abs(lattice_spacing / mean_spacing - 1.0) < 0.02

# Count neighbouring vacancies on a periodic sheet
size = 2000
empty = rng.random((2, size, size)) < x
offsets = [(i, j) for i in range(-2, 3) for j in range(-2, 3)
           if abs(np.hypot(i + 0.5 * j, np.sqrt(3.0) / 2.0 * j) - 1.0) < 1e-9]
assert len(offsets) == 6
has_near = empty[::-1].copy()                  # vertical partner
for i, j in offsets:
    has_near |= np.roll(empty, (i, j), axis=(1, 2))
sampled_near = np.count_nonzero(empty & has_near) / np.count_nonzero(empty)
sampled_double = np.count_nonzero(empty[0] & empty[1]) / (size**2 * cell_area)
assert abs(sampled_near - near_fraction) < 0.01
# About 400 double vacancies: 5 % sampling error
assert abs(sampled_double / double_density - 1.0) < 0.25

# Other readings of one percent, and small corrections
one_plane_n = x / cell_area * NM2_PER_CM2
all_atoms_n = 3.0 * x / cell_area * NM2_PER_CM2
a_error_change = (1.0 + a_error / a)**-2 - 1.0
heat_change = (1.0 + expansion * heating)**-2 - 1.0
percent_for_1e13 = 100.0 * (1.0e13 / NM2_PER_CM2) * cell_area / 2.0

print(f"lattice constant: {a:.3f} nm")
print(f"missing fraction of all sulfur: {100*x:.1f} %")
print(f"cell area: {cell_area:.5f} nm^2")
print(f"cell area: {cell_area/NM2_PER_CM2:.4e} cm^2")
print(f"cells per area: {NM2_PER_CM2/cell_area:.4e} cm^-2")
print(f"sulfur sites per area: {site_density*NM2_PER_CM2:.4e} cm^-2")
print(f"vacancy density, formula: {n_cm:.3e} cm^-2")
print(f"vacancy density, formula: {n:.4f} nm^-2")
print(f"disc radius for atom count: {radius:.0f} nm")
print(f"Mo atoms counted in disc: {mo_count} atoms")
print(f"S atoms counted in disc: {s_count} atoms")
print(f"vacancy density from disc count: {counted_n_cm:.3e} cm^-2")
print(f"remaining S/Mo ratio: {2*(1-x):.2f} (no unit)")
print(f"sulfur percentage for 1e13 cm^-2: {percent_for_1e13:.2f} %")
print(f"density if 1% of one S plane only: {one_plane_n:.3e} cm^-2")
print(f"density if 1% of all atomic sites: {all_atoms_n:.3e} cm^-2")
print(f"channel side: {channel_side:.0f} nm")
print(f"expected vacancies in channel: {expected_count:.0f} vacancies")
print(f"expected standard deviation: {expected_sd:.1f} vacancies")
print(f"relative count variation: {100*expected_sd/expected_count:.1f} %")
print(f"sampled mean count: {samples.mean():.1f} vacancies")
print(f"sampled standard deviation: {samples.std(ddof=1):.1f} vacancies")
print(f"mean nearest distance, continuum: {mean_spacing:.3f} nm")
print(f"mean nearest distance, lattice sum: {lattice_spacing:.3f} nm")
print(f"double vacancy density, formula: {double_density*NM2_PER_CM2:.2e} cm^-2")
print(f"double vacancy density, sampled: {sampled_double*NM2_PER_CM2:.2e} cm^-2")
print(f"vacancies with a near vacancy, formula: {100*near_fraction:.1f} %")
print(f"vacancies with a near vacancy, sampled: {100*sampled_near:.1f} %")
print(f"biaxial strain: {100*strain:.1f} %")
print(f"density change from strain, formula: {100*strain_change:.2f} %")
print(f"density change from strain, counted: {100*(counted_ratio-1):.2f} %")
print(f"lattice constant error: {a_error:.3f} nm")
print(f"density change from that error: {100*a_error_change:.2f} %")
print(f"rough expansion coefficient: {expansion:.1e} 1/K")
print(f"heating: {heating:.0f} K")
print(f"density change from heating: {100*heat_change:.2f} %")
print("done: every assertion held")
```

Printed output:

```
lattice constant: 0.316 nm
missing fraction of all sulfur: 1.0 %
cell area: 0.08648 nm^2
cell area: 8.6478e-16 cm^2
cells per area: 1.1564e+15 cm^-2
sulfur sites per area: 2.3127e+15 cm^-2
vacancy density, formula: 2.313e+13 cm^-2
vacancy density, formula: 0.2313 nm^-2
disc radius for atom count: 60 nm
Mo atoms counted in disc: 130792 atoms
S atoms counted in disc: 261570 atoms
vacancy density from disc count: 2.313e+13 cm^-2
remaining S/Mo ratio: 1.98 (no unit)
sulfur percentage for 1e13 cm^-2: 0.43 %
density if 1% of one S plane only: 1.156e+13 cm^-2
density if 1% of all atomic sites: 3.469e+13 cm^-2
channel side: 50 nm
expected vacancies in channel: 578 vacancies
expected standard deviation: 23.9 vacancies
relative count variation: 4.1 %
sampled mean count: 578.4 vacancies
sampled standard deviation: 23.6 vacancies
mean nearest distance, continuum: 1.040 nm
mean nearest distance, lattice sum: 1.048 nm
double vacancy density, formula: 1.16e+11 cm^-2
double vacancy density, sampled: 1.13e+11 cm^-2
vacancies with a near vacancy, formula: 6.8 %
vacancies with a near vacancy, sampled: 6.8 %
biaxial strain: 1.0 %
density change from strain, formula: -1.97 %
density change from strain, counted: -1.98 %
lattice constant error: 0.001 nm
density change from that error: -0.63 %
rough expansion coefficient: 7.0e-06 1/K
heating: 100 K
density change from heating: -0.14 %
done: every assertion held
```
